# Why resistive sublimation wires burn out at one thin place: verification in Python

```python
"""Local burnout of a self-heated sublimation wire.
Result under test: in steady state, with radiation as the only heat loss and
equal resistivity and emissivity, T ~ radius**(-3/4) at equal current.
Joined to thermally activated sublimation this makes a
sufficiently long thin place deepen and melt before the rest of the wire.
Symbols: r radius, T temperature, v surface recession speed,
B = dln(v)/dln(T), q = 1 + 3B/4, ell = axial conduction length.
Material data are rough typical values for hot titanium. SI units inside.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

pi, sigma, kB = np.pi, const.Stefan_Boltzmann, const.k
r0, wire_length, current0 = 1.0e-3, 0.120, 48.0
resistivity, emissivity, conductivity = 1.6e-6, 0.40, 30.0
density, heat_capacity = 4300.0, 700.0
atom_mass = 47.867 * const.atomic_mass
L_sub = 4.7 * const.e
p_ref, T_ref, T_melt = 6e-5 * const.torr, 1700.0, 1941.0
hour = 3600.0


def balance_T(r, current=current0):
    """Derived local temperature, no axial conduction."""
    return (current**2 * resistivity
            / (2 * pi**2 * emissivity * sigma * r**3))**0.25


def recession(T, energy=L_sub):
    """Free sublimation into vacuum, as a surface speed."""
    pressure = p_ref * np.exp(-energy / kB * (1 / T - 1 / T_ref))
    return pressure * np.sqrt(atom_mass / (2 * pi * kB * T)) / density


def steady_T(r, dx, current=current0, guess=None):
    """Newton solution of Joule heat + axial conduction = radiation.
    Finite volumes with no heat flow through the two ends."""
    T = np.full(r.size, 1700.0) if guess is None else guess.copy()
    area = pi * r**2
    link = conductivity * 0.5 * (area[1:] + area[:-1]) / dx**2
    heat = current**2 * resistivity / area
    rad = 2 * pi * r * emissivity * sigma
    for _ in range(60):
        flow = link * np.diff(T)
        residual = heat - rad * T**4
        residual[:-1] += flow
        residual[1:] -= flow
        bands = np.zeros((3, r.size))
        bands[0, 1:] = link
        bands[2, :-1] = link
        bands[1] = -4 * rad * T**3
        bands[1, :-1] -= link
        bands[1, 1:] -= link
        step = solve_banded((1, 1), bands, -residual)
        T = T + step
        if np.max(np.abs(step)) < 1e-6:
            return T
    raise RuntimeError("heat solver did not converge")


def evolve(r, dx, energy=L_sub, fixed_voltage=False, r_stop=0.0):
    """Thin the wire in time until first melting or a given least radius."""
    r = r.copy()
    resistance_start = np.sum(1 / r**2)

    def supply(radius):
        if fixed_voltage:
            return current0 * resistance_start / np.sum(1 / radius**2)
        return current0

    t, T, previous = 0.0, None, None
    for _ in range(5000):
        T = steady_T(r, dx, supply(r), T)
        if T.max() >= T_melt:
            t_old, r_old, T_old = previous
            f = (T_melt - T_old.max()) / (T.max() - T_old.max())
            return (t_old + f * (t - t_old), r_old + f * (r - r_old),
                    T_old + f * (T - T_old))
        if r.min() <= r_stop:
            return t, r, T
        previous = (t, r.copy(), T.copy())
        v = recession(T, energy)
        dt = 1e-3 * np.min(r / v)
        r_mid = r - 0.5 * dt * v
        T_mid = steady_T(r_mid, dx, supply(r_mid), T)
        r = r - dt * recession(T_mid, energy)
        t += dt
    raise RuntimeError("evolution did not end")


T0 = balance_T(r0)
v0 = recession(T0)
B = L_sub / (kB * T0) - 0.5
q = 1 + 0.75 * B
ell = np.sqrt(conductivity * r0 / (8 * emissivity * sigma * T0**3))
r_melt = r0 * (T0 / T_melt)**(4 / 3)

# Temperature law: two long sections in series, solved with conduction.
n = 600
dx = 0.120 / n
stepped = np.where(np.arange(n) < n // 2, 0.9 * r0, r0)
T_step = steady_T(stepped, dx)
assert abs(T_step[0] / T_step[-1] / 0.9**(-0.75) - 1) < 2e-4
assert abs(T_step[-1] / T0 - 1) < 2e-4

# Logarithmic slope of the recession speed, by finite difference.
h = 1e-4
B_num = np.log(recession(T0 * np.exp(h)) / recession(T0 * np.exp(-h))) / (2*h)
assert abs(B_num / B - 1) < 1e-5


# Exponent when resistivity ~ T**n_rho and emissivity ~ T**m_eps.
def exponent_numeric(n_rho, m_eps):
    def root(r):
        def net(T):
            x = T / T0
            return (current0**2 * resistivity * x**n_rho / (pi * r**2)
                    - 2*pi*r * emissivity * x**m_eps * sigma * T**4)
        return brentq(net, 800, 3000, xtol=1e-10)
    e = 1e-3
    return np.log(root(r0*np.exp(e)) / root(r0*np.exp(-e))) / (2*e)


n_rho = 0.2                      # rough slope for hot titanium
m_high = 0.5 * (1 + n_rho)       # free-carrier limit for small rho*T: eps ~ sqrt(rho*T)
slope_flat = exponent_numeric(n_rho, 0.0)
slope_high = exponent_numeric(n_rho, m_high)
assert abs(slope_flat + 3 / (4 - n_rho)) < 1e-5
assert abs(slope_high + 3 / (4 + m_high - n_rho)) < 1e-5

# Ripple response and growth rate with axial conduction.
wavelength, ripple = 0.020, 1e-3
n = 400
dx = wavelength / n
x = (np.arange(n) + 0.5) * dx
wave = np.cos(2 * pi * x / wavelength)
T_wave = steady_T(r0 * (1 + ripple * wave), dx)
response = 2 * np.mean((T_wave / T0 - 1) * wave) / ripple
damping = 1 / (1 + (2 * pi * ell / wavelength)**2)
assert abs(response / (-0.75 * damping) - 1) < 0.01
growth = -2 * np.mean(recession(T_wave) * wave) / (ripple * r0)
assert abs(growth / (0.75 * B * v0 / r0 * damping) - 1) < 0.01

# A short nick, half of a symmetric wire; first shallow, then 10% deep.
nick_width = 0.005
n = 600
dx = 0.5 * wire_length / n
x = (np.arange(n) + 0.5) * dx
inside = x < 0.5 * nick_width
T_shallow = steady_T(np.where(inside, r0 * (1 - 1e-3), r0), dx)
nick_fraction = 1 - np.exp(-nick_width / (2 * ell))
assert abs((T_shallow[0]/T0 - 1) / (0.75e-3 * nick_fraction) - 1) < 0.02
T_nick = steady_T(np.where(inside, 0.9 * r0, r0), dx)[0]
T_long_nick = balance_T(0.9 * r0)
assert T0 < T_nick < T_long_nick


# Lifetime: Arrhenius quadrature against the closed power-law formula.
def time_quad(r_start, energy=L_sub):
    return quad(lambda r: 1 / recession(balance_T(r), energy),
                r_melt, r_start, epsabs=0, epsrel=1e-9, limit=200)[0]


def time_closed(r_start, energy=L_sub):
    power = 1 + 0.75 * (energy / (kB * T0) - 0.5)
    return (r0 / (power * recession(T0, energy))
            * ((r_start / r0)**power - (r_melt / r0)**power))


life_uniform = time_quad(r0)
life_long_neck = time_quad(0.98 * r0)
error = life_uniform / time_closed(r0) - 1
error_stiff = time_quad(r0, 4*L_sub) / time_closed(r0, 4*L_sub) - 1
assert 0 < error < 0.05
assert 0 < error_stiff < 0.5 * error   # leading term for large L/(kB*T)
assert abs(life_long_neck / life_uniform - 0.98**q) < 0.03


# Full radius profile in time: smooth neck, half of a symmetric wire.
def necked(cells):
    width = 0.5 * wire_length / cells
    place = (np.arange(cells) + 0.5) * width
    return r0 * (1 - 0.02 * np.exp(-0.5 * (place / 0.010)**2)), width


r_start, dx = necked(240)
T_start = steady_T(r_start, dx)
t_even, _, _ = evolve(np.full(60, r0), 1e-3)
assert abs(t_even / life_uniform - 1) < 2e-3
t_neck, r_neck, T_neck = evolve(r_start, dx)
t_coarse, _, _ = evolve(*necked(120))
assert abs(t_coarse / t_neck - 1) < 5e-3
assert life_long_neck < t_neck < life_uniform
depth_start = r_start[-1] - r_start[0]
depth_end = r_neck[-1] - r_neck[0]
assert depth_end > 2 * depth_start

# Control: same neck and heating, vapour pressure held constant.
t_ctrl, r_ctrl, T_ctrl = evolve(r_start, dx, energy=0.0)
depth_ctrl = r_ctrl[-1] - r_ctrl[0]
assert depth_ctrl <= depth_start * 1.001
assert T_neck[0] - T_neck[-1] > 3 * (T_ctrl[0] - T_ctrl[-1])

# Fixed voltage: uniform wire cools, but a neck still deepens.
_, r_v, T_v = evolve(np.full(60, r0), 1e-3, fixed_voltage=True,
                     r_stop=0.9 * r0)
assert abs(T_v[0] / T0 / (r_v[0] / r0)**0.25 - 1) < 1e-4
t_volt, r_volt, T_volt = evolve(r_start, dx, fixed_voltage=True,
                                r_stop=0.5 * r0)
assert r_volt[-1] - r_volt[0] > 2 * depth_start
assert T_volt[0] - T_volt[-1] > T_start[0] - T_start[-1]
assert t_volt > t_neck

# Sizes of neglected effects.
radiated = emissivity * sigma * T0**4
radial_drop = radiated * r0 / (2 * conductivity)
source = current0**2 * resistivity / (pi * r0**2)**2
drop_num = quad(lambda s: source*pi*s**2 / (2*pi*s*conductivity), 0, r0)[0]
assert abs(drop_num / radial_drop - 1) < 1e-8


def cooling_share(T):
    return (recession(T) * density / atom_mass * L_sub
            / (emissivity * sigma * T**4))


background_rise = (T0**4 + 300.0**4)**0.25 - T0
lag = r0 * density * heat_capacity / (8 * emissivity * sigma * T0**3)
relax = solve_ivp(lambda t, y: [2 * emissivity * sigma * (T0**4 - y[0]**4)
                                / (r0 * density * heat_capacity)],
                  (0, lag), [T0 + 0.1], rtol=1e-10, atol=1e-10)
assert abs((relax.y[0, -1] - T0) / 0.1 - np.exp(-1)) < 1e-3


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Wire radius", r0 * 1e3, "mm")
show("Wire length", wire_length * 1e3, "mm")
show("Current", current0, "A")
show("Resistivity", resistivity * 1e6, "microohm m")
show("Emissivity", emissivity)
show("Thermal conductivity", conductivity, "W/(m K)")
show("Density", density, "kg/m3")
show("Heat capacity", heat_capacity, "J/(kg K)")
show("Sublimation energy", L_sub / const.e, "eV")
show("Vapour pressure at 1700 K", p_ref / const.torr, "Torr")
show("Melting temperature", T_melt, "K", ".0f")
show("Start temperature T0", T0, "K", ".1f")
show("Radiated flux at T0", radiated / 1e4, "W/cm2")
show("Long section 10% thinner, T", T_long_nick, "K", ".1f")
show("Solver ratio T(0.9 r0)/T(r0)", T_step[0]/T_step[-1], "", ".5f")
show("Recession speed at T0", v0 * 1e6 * hour, "um/h")
show("Slope B", B, "", ".2f")
show("Power q", q, "", ".2f")
show("Time r0/v0 without feedback", r0 / v0 / hour, "h", ".1f")
show("Life r0/(q v0)", r0 / (q * v0) / hour, "h", ".2f")
show("Radius at melting / r0", r_melt / r0, "", ".4f")
show("Uniform wire: closed time to melt", time_closed(r0)/hour, "h", ".2f")
show("Uniform wire: Arrhenius time", life_uniform / hour, "h", ".2f")
show("Arrhenius time above closed time by", error * 100, "%", ".2f")
show("Long 2% neck: Arrhenius time", life_long_neck / hour, "h", ".2f")
show("Long 2% neck: life ratio", life_long_neck/life_uniform, "", ".3f")
show("Estimate 0.98**q", 0.98**q, "", ".3f")
show("Conduction length ell", ell * 1e3, "mm", ".2f")
show("20 mm ripple: damping factor", damping, "", ".3f")
show("5 mm nick: fraction of full rise", nick_fraction, "", ".3f")
show("5 mm nick 10% deep: centre T", T_nick, "K", ".1f")
show("Smooth neck: start depth", depth_start * 1e6, "um", ".1f")
show("Smooth neck: start T excess", T_start[0]-T_start[-1], "K", ".1f")
show("Smooth neck: time to melt", t_neck / hour, "h", ".2f")
show("  neck radius then", r_neck[0] * 1e3, "mm", ".3f")
show("  end radius then", r_neck[-1] * 1e3, "mm", ".3f")
show("  end temperature then", T_neck[-1], "K", ".0f")
show("Control: time to melt", t_ctrl / hour, "h", ".1f")
show("  neck depth then", depth_ctrl * 1e6, "um", ".1f")
show("  end temperature then", T_ctrl[-1], "K", ".0f")
show("Fixed voltage: stop time", t_volt / hour, "h", ".2f")
show("  neck radius then", r_volt[0] * 1e3, "mm", ".3f")
show("  end radius then", r_volt[-1] * 1e3, "mm", ".3f")
show("  neck temperature then", T_volt[0], "K", ".0f")
show("  end temperature then", T_volt[-1], "K", ".0f")
show("Resistivity exponent n", n_rho)
show("Upper emissivity exponent m", m_high)
show("T-r exponent, n only", slope_flat, "", ".3f")
show("T-r exponent, n and m", slope_high, "", ".3f")
show("Radial temperature drop", radial_drop, "K", ".2f")
show("Evaporative/radiated heat at T0", cooling_share(T0)*100, "%", ".3f")
show("Same at melting", cooling_share(T_melt) * 100, "%", ".2f")
show("Rise from 300 K surroundings", background_rise, "K", ".2f")
show("Thermal lag", lag, "s", ".2f")
print("ALL CHECKS PASSED")
```

Printed output:

```
Wire radius: 1 mm
Wire length: 120 mm
Current: 48 A
Resistivity: 1.6 microohm m
Emissivity: 0.4
Thermal conductivity: 30 W/(m K)
Density: 4300 kg/m3
Heat capacity: 700 J/(kg K)
Sublimation energy: 4.7 eV
Vapour pressure at 1700 K: 6e-05 Torr
Melting temperature: 1941 K
Start temperature T0: 1693.9 K
Radiated flux at T0: 18.68 W/cm2
Long section 10% thinner, T: 1833.2 K
Solver ratio T(0.9 r0)/T(r0): 1.08222
Recession speed at T0: 4.392 um/h
Slope B: 31.70
Power q: 24.77
Time r0/v0 without feedback: 227.7 h
Life r0/(q v0): 9.19 h
Radius at melting / r0: 0.8340
Uniform wire: closed time to melt: 9.09 h
Uniform wire: Arrhenius time: 9.32 h
Arrhenius time above closed time by: 2.53 %
Long 2% neck: Arrhenius time: 5.70 h
Long 2% neck: life ratio: 0.611
Estimate 0.98**q: 0.606
Conduction length ell: 5.83 mm
20 mm ripple: damping factor: 0.230
5 mm nick: fraction of full rise: 0.349
5 mm nick 10% deep: centre T: 1745.6 K
Smooth neck: start depth: 20.0 um
Smooth neck: start T excess: 21.0 K
Smooth neck: time to melt: 6.73 h
  neck radius then: 0.812 mm
  end radius then: 0.949 mm
  end temperature then: 1763 K
Control: time to melt: 31.3 h
  neck depth then: 19.0 um
  end temperature then: 1913 K
Fixed voltage: stop time: 21.21 h
  neck radius then: 0.651 mm
  end radius then: 0.948 mm
  neck temperature then: 1941 K
  end temperature then: 1580 K
Resistivity exponent n: 0.2
Upper emissivity exponent m: 0.6
T-r exponent, n only: -0.789
T-r exponent, n and m: -0.682
Radial temperature drop: 3.11 K
Evaporative/radiated heat at T0: 0.027 %
Same at melting: 0.87 %
Rise from 300 K surroundings: 0.42 K
Thermal lag: 3.41 s
ALL CHECKS PASSED
```
